# Low-mode entropies from the quasi-rigid-rotor interpolation: what the cutoff does

A threefold model rotor with a moment of inertia of 100 u Å² and a barrier of 1000 cm⁻¹ has a harmonic wavenumber of 39 cm⁻¹. At 298.15 K its entropy, from diagonalization, is 23.6 J/(mol K). The harmonic formula gives 22.2, and the quasi-rigid-rotor interpolation, meant to repair the harmonic formula for low modes, gives 16.0. For a rotor of 3 u Å² with a barrier of 10 cm⁻¹, the wavenumber is 22 cm⁻¹ and the same repair works: the harmonic value of 26.8 falls to 18.2, against a diagonalized 14.8. Both modes are low. Why is one helped and the other harmed?

## What the setting computes

Grimme's interpolation replaces the entropy of each vibrational mode of frequency $\nu$ by

$$S_q=w\,S_V+(1-w)\,S_R,\qquad w=\frac{1}{1+(\nu_0/\nu)^4}.$$

Here $S_V$ is the harmonic entropy and $S_R$ that of a free one-dimensional rotor. The cutoff $\nu_0$ is the setting to be chosen; it is 100 cm⁻¹ here unless stated otherwise. A second parameter, a limiting moment of inertia $B=10^{-44}$ kg m², is held fixed throughout. Frequencies are quoted below as wavenumbers; in formulas $h\nu$ is an energy, and $x=h\nu/kT$. At 298.15 K, $kT$ corresponds to 207.2 cm⁻¹.

**Harmonic part.** With energies counted from the ground level, the partition function is $Q=1/(1-e^{-x})$ and the mean energy is $kT\,x/(e^x-1)$. Since $S=R(\ln Q+\langle E\rangle/kT)$,

$$\frac{S_V}{R}=\frac{x}{e^x-1}-\ln(1-e^{-x}).$$

For small $x$ the first term is $1-x/2+x^2/12$, and the second is $-\ln x+x/2-x^2/24$. The linear terms cancel:

$$\frac{S_V}{R}=1-\ln x+\frac{x^2}{24}+\dots$$

The entropy therefore grows without limit as $\nu\to0$, by $R\ln 10=19.1$ J/(mol K) for each factor of ten. For a rotation this growth is wrong when the frequency falls because the barrier weakens: a parabola gives the coordinate ever more room as it flattens, whereas an angle has only $2\pi$. When the frequency falls because the moment of inertia grows, the true entropy in a deep well rises too, as shown below.

**Rotor part.** A free rotor of moment $\mu$ has levels $\hbar^2m^2/2\mu$, with $m=0,\pm1,\dots$ The method chooses $\mu$ so that the first gap equals the vibrational quantum:

$$\frac{\hbar^2}{2\mu}=h\nu\quad\Rightarrow\quad \mu=\frac{h}{8\pi^2\nu}.$$

This moment is a label derived from the frequency; it is not the moment of the group that moves. When the gap is well below $kT$, the sum over $m$ becomes a Gaussian integral,

$$Q=\int_{-\infty}^{\infty}e^{-\hbar^2m^2/2\mu kT}\,dm=\sqrt{\frac{8\pi^3\mu kT}{h^2}},$$

and the mean energy is $kT/2$. Before use, $\mu$ is replaced by $\mu'=\mu B/(\mu+B)$, so that

$$\frac{S_R}{R}=\frac12+\frac12\ln\frac{8\pi^3\mu' kT}{h^2}.$$

## Damping halves the divergence; the moment ends it

The reciprocal of $\mu'$ shows what the limiting moment does:

$$\frac1{\mu'}=\frac1\mu+\frac1B=\frac{8\pi^2}{h}(\nu+\nu_B),\qquad \nu_B=\frac{h}{8\pi^2B}.$$

It shifts the frequency by a constant. Inserting this gives

$$\frac{S_R}{R}=\frac12+\frac12\ln\frac{\pi kT}{h(\nu+\nu_B)}.$$

Suppose first that $B$ is infinite, so $\nu_B=0$. As $\nu\to0$, $w$ falls as $\nu^4$, and $wS_V$ vanishes because a power beats a logarithm. What remains is $S_R$, which still contains $-\tfrac12\ln\nu$. Damping alone thus halves the logarithmic divergence and does not remove it. The half has a simple origin. In dimensionless variables the oscillator energy is $\tfrac12h\nu(p^2+q^2)$, with two quadratic terms that each contribute $-\tfrac12\ln\nu$, while the energy of the assigned rotor, $h\nu m^2$, has only one.

With finite $B$ the entropy tends to a cap. Since $\nu_B=0.028$ cm⁻¹,

$$\frac{S_{\rm cap}}{R}=\frac12+\frac12\ln\frac{\pi\times207.22}{0.02799}=5.53,$$

or 46.0 J/(mol K). The cap takes hold only when $\nu$ is comparable with $\nu_B$. At 1 cm⁻¹ it lowers the entropy by merely 0.11 J/(mol K), from 31.09 to 30.98. At 10 cm⁻¹ its effect is about 0.01. For modes of several wavenumbers or more that still lie well below $\nu_0$, the practical protection comes from the halved slope: a frequency wrong by a factor of two changes $S_V$ by $R\ln2=5.8$ J/(mol K), but $S_R$ by 2.9.

## The region around the cutoff

Between the two regimes the weights change too. From the definition, $1-w=w(\nu_0/\nu)^4$, hence

$$\frac{dw}{d\ln\nu}=4w^2\left(\frac{\nu_0}{\nu}\right)^4=4w(1-w).$$

Because $S_V$ depends on $\nu/T$ alone, $dS_V/d\ln\nu=-T\,dS_V/dT=-C_V$, where $C_V$ is the harmonic heat capacity. Differentiating $S_R$ directly gives $-(R/2)\,\nu/(\nu+\nu_B)$. The product rule then yields

$$\frac{dS_q}{d\ln\nu}=4w(1-w)(S_V-S_R)-wC_V-(1-w)\frac R2\frac{\nu}{\nu+\nu_B}.$$

The first term is positive when $S_V>S_R$. Neglecting $\nu_B$ and using the expansion of $S_V$,

$$\frac{S_V-S_R}{R}=\frac12\left[1-\ln(\pi x)+\frac{x^2}{12}\right].$$

At room temperature this vanishes near 193 cm⁻¹; the full expressions give 192 cm⁻¹. Below that point the interpolation lowers the entropy; just above it, the entropy rises slightly, for example from 8.925 to 8.933 J/(mol K) at 200 cm⁻¹.

At 298.15 K the negative terms win: a test on a fine grid from $10^{-4}$ to 1000 cm⁻¹ found $S_q$ falling steadily with $\nu$. The cap is then an upper bound. (Far above the cutoff $S_R$ turns negative, and near 4300 cm⁻¹ $S_q$ dips to about $-10^{-6}$ J/(mol K) before returning toward zero; this is negligible and is ignored below.) At higher temperature $S_V-S_R$ grows, and the balance can tip. To estimate where, take the classical values $C_V=R$ and $S_V-S_R=R\Delta$, with $\Delta=\tfrac12[1-\ln(\pi x)]$. Zero slope requires

$$4w(1-w)\Delta=w+\frac{1-w}{2}=\frac{1+w}{2},\qquad \Delta=\frac{1+w}{8w(1-w)}.$$

Solving the definition of $\Delta$ for $x$ gives $\pi x=e^{1-2\Delta}$, and therefore

$$T=\frac{\pi h\nu}{k}\,e^{2\Delta-1},\qquad \nu=\nu_0\left(\frac{w}{1-w}\right)^{1/4}.$$

The smallest $T$ over all $w$ is 627 K for $\nu_0=100$ cm⁻¹; the full expressions give 623 K. Above this temperature there is a range in which a stiffer mode is assigned more entropy. At 1000 K, $S_q$ rises from 20.2 J/(mol K) at 70 cm⁻¹ to 20.5 at 90 cm⁻¹. This is an artefact of the switching, since $S_V$ and $S_R$ separately fall with $\nu$. The estimated threshold is proportional to $\nu_0$, which matters when the cutoff is lowered.

## The hindered rotor as reference

Consider a rigid rotor of true moment $I$ in the potential $V=\tfrac12V_0(1-\cos n\phi)$. Its $n$ wells are equivalent and are counted once, as in the harmonic formula, so $R\ln n$ is subtracted from the entropy of the full circle. Diagonalization gives the exact entropy of this model up to negligible numerical error. The model omits coupling to other modes, variation of $I$ with angle, and nuclear-spin restrictions.

Near the bottom of a well, $V\approx\tfrac14V_0n^2\phi^2$, so the force constant is $n^2V_0/2$ and the angular frequency is $n\sqrt{V_0/2I}$. With the rotor constant $F=\hbar^2/2I$,

$$h\nu=n\sqrt{V_0F}.$$

A low frequency can therefore come from a weak barrier or from a large moment. The frequency alone cannot tell which.

A classical formula shows the consequences. The momentum integral is Gaussian, and the angular integral gives a modified Bessel function $I_0$. With $u=V_0/2kT$,

$$Q=\frac1n\sqrt{\frac{\pi kT}{F}}\;e^{-u}I_0(u).$$

The entropy is $R(\ln Q+T\,d\ln Q/dT)$. Since $T\,du/dT=-u$ and $I_0'=I_1$, the derivative term equals $\tfrac12+u-uI_1/I_0$. The two terms linear in $u$ cancel:

$$\frac{S_H}{R}=\frac12+\frac12\ln\frac{\pi kT}{n^2F}+g(u),\qquad g=\ln I_0(u)-u\frac{I_1(u)}{I_0(u)}.$$

For the tabulated rotors below 100 cm⁻¹, this differs from diagonalization by at most 0.04 J/(mol K).

The function $g$ is the entropy lost to hindrance. Its derivative is $-u\,d(I_1/I_0)/du$. Here $I_1/I_0$ is the thermal mean of $\cos n\phi$, and its derivative is the variance of that cosine, which is positive. So $g$ falls from zero as the barrier rises. Two limits follow.

- **Weak barrier.** $g\approx-u^2/4\to0$, and the entropy settles at a free-rotor value fixed by $I$ and $n$: 14.8 J/(mol K) for the light rotor and 29.4 for the heavy one.
- **Deep well.** To leading order $I_0\approx e^u/\sqrt{2\pi u}$ and $uI_1/I_0\approx u-\tfrac12$, so $g\approx\tfrac12-\tfrac12\ln(\pi V_0/kT)$. Then $S_H/R\approx1+\ln\!\big(kT/n\sqrt{V_0F}\big)=1-\ln x$, the harmonic result.

## Two errors with different causes

Subtracting $S_H$ from the classical harmonic entropy, and using $x=n\sqrt{V_0F}/kT$, removes the moment of inertia:

$$\frac{S_V-S_H}{R}=\frac12-\frac12\ln(2\pi u)-g(u).$$

In the classical regime the harmonic error depends on $V_0/kT$ alone. The interpolation behaves differently. Where $w$ is negligible,

$$\frac{S_q-S_H}{R}=\frac12\ln\frac{n^2F}{h(\nu+\nu_B)}-g(u),$$

which depends on $F$ as well. The errors relative to diagonalization at 298.15 K, in J/(mol K), show this:

| $V_0$ (cm⁻¹) | $S_V$, light / heavy | $S_q$, light | $S_q$, heavy |
|---:|---:|---:|---:|
| 10 | 12.0 / 12.0 | 3.4 | −3.9 |
| 100 | 2.6 / 2.5 | −0.5 | −8.6 |
| 300 | −1.1 / −1.1 | −1.6 | −10.0 |
| 1000 | −1.4 / −1.3 | −1.3 | −7.6 |
| 3000 | −0.3 / −0.3 | −0.3 | −3.7 |

The harmonic columns agree although the moments differ by a factor of 33. For the light rotor, the interpolation helps greatly at the two lowest barriers and harms slightly at 300 cm⁻¹. At the two highest, the frequency lies far above $\nu_0$, so $S_q$ is nearly harmonic and inherits the harmonic error. For the heavy rotor it helps at 10 cm⁻¹, and harms at every higher barrier in the table.

The opening case can now be taken apart. For the heavy rotor at 1000 cm⁻¹, $x=38.95/207.22=0.188$, so $S_V-S_R=\tfrac12R[1-\ln(0.591)+0.003]=6.4$ J/(mol K). The rotor weight is $1-w=0.98$, and the interpolation removes 6.2 J/(mol K) from a harmonic value that was already 1.3 too low. Together these give the error of −7.6, up to rounding. The mode is low because the rotor is heavy, not because the well is shallow, and the barrier is nearly $5kT$.

The light rotor at 10 cm⁻¹ is almost free. Its harmonic entropy is too large by 12.0 J/(mol K), and the halved slope removes most of the excess. It does not remove all, because $S_q$ continues to rise as the barrier vanishes while the true entropy has levelled off. In the limit $V_0\to0$ the excess is

$$S_q-S_H\to\frac R2\ln\frac{n^2F}{h\nu_B}=\frac R2\ln\frac{n^2B}{I}.$$

This is 31.2 J/(mol K) for the light rotor and 16.6 for the heavy one. The cap makes the entropy finite, but it is no estimate of a free internal rotation.

There is also a barrier at which $S_q$ happens to be right. Neglecting $w$ and $g$, it lies where $h(\nu+\nu_B)=n^2F$. For the heavy rotor this predicts a wavenumber $\nu$ of 1.49 cm⁻¹ (barrier 1.46 cm⁻¹), as found. For the light rotor it predicts 50.5 cm⁻¹, whereas the match is at $\nu=57.1$ cm⁻¹ (barrier 64.4 cm⁻¹). There the harmonic admixture adds $w(S_V-S_R)/R\approx0.055$, and hindrance adds $-g\approx0.006$, to the difference $(S_q-S_H)/R$. The sum is balanced by $\tfrac12\ln(50.5/57.1)\approx-0.061$, which accounts for the shift.

## Choosing and checking the setting

**Look at the barrier, not just the frequency.** If a mode is recognizably an internal rotation with known $n$ and $I$, invert the frequency relation:

$$V_0=\frac{(h\nu)^2}{n^2F}.$$

With all quantities in cm⁻¹, the heavy rotor gives $38.95^2/(9\times0.1686)=1000$ cm⁻¹. This assumes a single cosine, so a computed torsional profile is better. If $V_0$ is several $kT$, the harmonic entropy is a fair approximation in this model: it is too low by at most about 1.9 J/(mol K), reached near $V_0\approx3kT$ between the rows of the table, and is within 1.4 J/(mol K) at 1000 cm⁻¹ and above. For the heavy rotor it is then much better than the interpolated value; for the light rotor the two nearly coincide. If it is comparable with $kT$ or smaller, use the hindered-rotor formula with the true moment.

**Do not expect one cutoff to suit all modes.** With $\nu_0=20$ cm⁻¹, the heavy rotor at 1000 cm⁻¹ has $w=0.935$, and its error shrinks from −7.6 to about −1.8 J/(mol K). The light rotor at 10 cm⁻¹ then has $w=0.615$, and its error grows from 3.4 to about 8.7. The estimated threshold for the artefact near the cutoff also falls, from 627 K to about 125 K, so at room temperature $S_q$ would no longer be monotonic in $\nu$.

**Translate the error into free energy.** The entropy error contributes $-T(S_q-S_H)$ to the free energy. This part is −1.0 kJ/mol for the light rotor at 10 cm⁻¹ and +2.3 kJ/mol for the heavy one at 1000 cm⁻¹. It is not the whole error if the energy is left harmonic. The light rotor is almost free, so its mean energy is close to $\tfrac12kT+\tfrac12V_0$, whereas the harmonic value is about $kT$. That is 1.2 kJ/mol too high and happens to offset the entropic part. A hindered-rotor correction should therefore take energy and entropy from the same model. Errors of both kinds cancel in a difference if the same mode is present, unchanged, in both states. They do not cancel when association or packing creates new low modes. Repeating the calculation with another $\nu_0$ shows how much the result leans on the interpolation, but not which value is right.

**Take care with molecular crystals.** A molecule with a large moment of inertia, librating in a deep packing well, resembles the heavy rotor: its low frequency does not imply free rotation. Acoustic phonons are not rotations at all. In a stable three-dimensional harmonic crystal their density of states varies as $\nu^2$ at low frequency, and

$$\int_0^{\nu_m}\nu^2\ln\nu\,d\nu=\frac{\nu_m^3}{3}\left(\ln\nu_m-\frac13\right)$$

is finite for any upper limit $\nu_m$. The logarithm is integrable even without the factor $\nu^2$, which further suppresses the weight of the lowest modes. The harmonic entropy of the crystal thus has no low-frequency divergence to cure, and a proper sampling of the phonon wavevectors is the appropriate treatment. For a group that does turn over a low barrier in the crystal, the hindered-rotor entropy can replace the corresponding mode per group, provided the rotors are only weakly coupled to one another and to the lattice.

Selected points of the frequency scan and the entropies of both rotors are in the numerical output below.

## Values computed for the example and the checks

```
temperature 298.15 K, kT 207.22 cm^-1
gas constant R 8.3145 J/(mol K)
damping wavenumber nu0 100 cm^-1
limiting moment B 1.0e-44 kg m^2
cap wavenumber nu_B 0.02799 cm^-1
capped entropy 45.955 J/(mol K)
slope/R, harmonic at 0.01 cm^-1: -1.0000
slope/R, damped only at 0.01 cm^-1: -0.5000
slope/R, capped at 1e-6 cm^-1: -0.000018
S_V = S_R at 192.4 cm^-1, x = 0.9284
monotonic up to T = 622.9 K
classical estimate of that T: 626.7 K
S_q at 1000 K, 70 cm^-1: 20.189 J/(mol K)
S_q at 1000 K, 90 cm^-1: 20.544 J/(mol K)
scan: nu/cm^-1, w, then S in J/(mol K):
  harmonic, damped only, damped and capped
 200.000  9.412e-01    8.925    8.933    8.933
 100.000  5.000e-01   14.453   13.199   13.198
  50.000  5.882e-02   20.156   15.140   15.138
  20.000  1.597e-03   27.757   18.651   18.645
  10.000  9.999e-05   33.518   21.519   21.507
   1.000  1.000e-08   52.662   31.090   30.975
   0.100  1.000e-12   71.807   40.662   39.636
   0.010  1.000e-16   90.952   50.235   44.686
   0.001  1.000e-20  110.096   59.807   45.810
light rotor: I 3 u A^2, n 3, F 5.6192 cm^-1
  V0/cm^-1, nu/cm^-1, S: harmonic, S_q, exact, S_q-exact
     10    22.49   26.783   18.165   14.778    3.387
    100    71.11   17.248   14.152   14.669   -0.517
    300   123.17   12.761   12.251   13.863   -1.612
   1000   224.88    8.031    8.051    9.386   -1.335
   3000   389.51    4.192    4.202    4.510   -0.309
  free limit 14.779, S_q excess 31.176 J/(mol K)
  S_q exact at V0 64.435, nu 57.085 cm^-1
  undamped estimate of that nu: 50.545 cm^-1
heavy rotor: I 100 u A^2, n 3, F 0.1686 cm^-1
  V0/cm^-1, nu/cm^-1, S: harmonic, S_q, exact, S_q-exact
     10     3.90   41.357   25.408   29.356   -3.948
    100    12.32   31.786   20.644   29.238   -8.593
    300    21.33   27.221   18.380   28.368   -9.987
   1000    38.95   22.224   16.005   23.570   -7.565
   3000    67.47   17.681   14.284   18.007   -3.723
  free limit 29.357, S_q excess 16.598 J/(mol K)
  S_q exact at V0 1.462, nu 1.489 cm^-1
  undamped estimate of that nu: 1.489 cm^-1
largest classical error, nu < 100 cm^-1: 0.0367 J/(mol K)
-T(S_q-exact), light, V0 10 cm^-1: -1.010 kJ/mol
-T(S_q-exact), heavy, V0 1000 cm^-1: 2.256 kJ/mol
```
